# Phonon Relaxation of an Easy-Axis Spin-One Magnet Without Tunneling: verification in Python

```python
"""
Result under test: a spin-one magnet H = -D Sz^2 (D > 0), coupled to thermal
phonons that connect m = +1 and m = -1 only with m = 0, has a magnetization
M = p(+1) - p(-1) that decays as exp(-u t), where u is the thermal excitation
rate out of either ground state.
Symbols: gamma0 = spontaneous rate from m=0 into one ground state,
n = Bose occupation at energy D, u = gamma0*n (up), d = gamma0*(n+1) (down),
E = rhombic (tunnelling) energy, b = Zeeman energy g*muB*B of m = -1.
Population vectors and spin matrices are ordered m = +1, 0, -1.
"""
import numpy as np
from scipy.linalg import expm
from scipy.integrate import quad
from scipy.constants import hbar, k as kB, e as q_e, physical_constants

muB = physical_constants["Bohr magneton"][0]
Sz = np.diag([1.0, 0.0, -1.0]).astype(complex)
Sx = np.array([[0, 1, 0], [1, 0, 1], [0, 1, 0]], complex) / np.sqrt(2)
Sy = np.array([[0, -1j, 0], [1j, 0, -1j], [0, 1j, 0]]) / np.sqrt(2)
spin = [Sx, Sy, Sz]
I3 = np.eye(3)


def bose(x):
    return 1.0 / np.expm1(x)


def generator(up_plus, up_minus, down_plus, down_minus):
    """Population generator; columns are source states."""
    return np.array([[-up_plus, down_plus, 0.0],
                     [up_plus, -down_plus - down_minus, up_minus],
                     [0.0, down_minus, -up_minus]])


# ---- population equation: numerical propagation against closed solution
for n in (0.01, 0.4, 5.0):
    u, d = n, n + 1.0
    G = generator(u, u, d, d)
    for start in ([1, 0, 0], [0.2, 0.7, 0.1], [0.1, 0.3, 0.6]):
        start = np.array(start, float)
        for t in (0.1, 1.0, 4.0):
            p = expm(G * t) @ start
            p0eq = u / (u + 2 * d)
            p0 = p0eq + (start[1] - p0eq) * np.exp(-(u + 2 * d) * t)
            M = (start[0] - start[2]) * np.exp(-u * t)
            closed = [(1 - p0 + M) / 2, p0, (1 - p0 - M) / 2]
            assert np.allclose(p, closed, atol=1e-11)
    eig = np.sort(np.linalg.eigvals(G).real)
    assert np.allclose(eig, [-(u + 2 * d), -u, 0], atol=1e-10)
    # mean time from m=+1 to the first arrival at m=-1
    passage = np.linalg.solve(-G[:2, :2].T, np.ones(2))[0]
    assert np.isclose(passage, 2 / u + 1 / d, rtol=1e-10)

# ---- full density matrix, including ground-state coherences and tunnelling


def lindblad(H, jumps):
    L = -1j * (np.kron(H, I3) - np.kron(I3, H.T))
    for J in jumps:
        K = J.conj().T @ J
        L += np.kron(J, J.conj())
        L -= 0.5 * (np.kron(K, I3) + np.kron(I3, K.T))
    return L


P0 = np.diag([0.0, 1.0, 0.0])
Pg = I3 - P0
n = 0.3
jumps = []
for S in (Sx, Sy):
    A = S @ Sz + Sz @ S
    assert abs(A[0, 2]) < 1e-14 and np.isclose(abs(A[0, 1]), 2 ** -0.5)
    jumps += [np.sqrt(n + 1) * Pg @ A @ P0, np.sqrt(n) * P0 @ A @ Pg]
rho_start = np.diag([1.0, 0.0, 0.0]).astype(complex).reshape(-1)
for E_test in (0.0, 0.8):
    H = -20 * Sz @ Sz + E_test * (Sx @ Sx - Sy @ Sy)
    L = lindblad(H, jumps)
    for t in (0.5, 2.0, 5.0):
        rho = (expm(L * t) @ rho_start).reshape(3, 3)
        M = np.trace(Sz @ rho).real
        assert np.isclose(M, np.exp(-n * t) * np.cos(2 * E_test * t),
                          atol=1e-9)
        if E_test == 0:
            assert abs(rho[0, 2]) < 1e-10
            p = expm(generator(n, n, n + 1, n + 1) * t) @ [1, 0, 0]
            assert np.allclose(np.diag(rho).real, p, atol=1e-9)

# ---- example input (rough values, threefold-symmetric Ni(II) complex)
D_K, T, rho_m, v = 10.0, 2.0, 1500.0, 1500.0
E_K, B, g = 1e-3, 0.020, 2.2
D = D_K * kB
omega = D / hbar
b_K = g * muB * B / kB
gamma0 = D**5 / (12 * np.pi * hbar**4 * rho_m * v**5)

# ---- phonon rate: direct mode sum, coupling from rotating H numerically
h = 1e-3
H_unit = -Sz @ Sz


def rotated(S, angle):
    R = expm(-1j * angle * S)
    return R @ H_unit @ R.conj().T


dH = [(rotated(S, h) - rotated(S, -h)) / (2 * h) for S in spin]
nodes, weights = np.polynomial.legendre.leggauss(8)
for ground in (0, 2):
    average = 0.0
    for c, w in zip(nodes, weights):
        s = np.sqrt(1 - c * c)
        for f in 2 * np.pi * np.arange(12) / 12:
            kdir = np.array([s * np.cos(f), s * np.sin(f), c])
            e1 = np.array([c * np.cos(f), c * np.sin(f), -s])
            e2 = np.cross(kdir, e1)
            for pol in (e1, e2):
                phi = 0.5 * np.cross(kdir, pol)
                V = sum(phi[j] * dH[j] for j in range(3))
                average += w / 2 / 12 * abs(V[ground, 1])**2
    states_per_energy = omega**2 / (2 * np.pi**2 * v**3 * hbar)
    amplitude2 = (omega / v)**2 * hbar / (2 * rho_m * omega)
    summed = (2 * np.pi / hbar * states_per_energy * amplitude2
              * D**2 * average)
    assert np.isclose(summed, gamma0, rtol=1e-5)  # finite-difference error

# slow tilt: second-order term cancels the virtual process through m=0
second = (rotated(Sy, h) + rotated(Sy, -h) - 2 * H_unit)[2, 0] / (2 * h * h)
virtual = dH[1][2, 1] * dH[1][1, 0] / (-1.0)
assert abs(second) > 0.4 and abs(second + virtual) < 1e-5


def up_rate(temp):
    return gamma0 * bose(D_K / temp)


u = up_rate(T)
d = gamma0 * (bose(D_K / T) + 1)
assert np.isclose(u / d, np.exp(-D_K / T))
assert np.isclose(up_rate(1000 * D_K) / (gamma0 * 1000), 1, rtol=1e-3)


# ---- neglected effects
def field_generator(bias, temp):
    rates = []
    for gap in (D_K + bias, D_K - bias):
        spont = gamma0 * (gap / D_K)**3
        rates.append((spont * bose(gap / temp),
                      spont * (bose(gap / temp) + 1)))
    return generator(rates[0][0], rates[1][0], rates[0][1], rates[1][1])


def slow_rate(bias, temp):
    eig = np.linalg.eigvals(field_generator(bias, temp)).real
    return np.sort(-eig)[1]


shift = slow_rate(b_K, T) / u - 1
shift_double = slow_rate(2 * b_K, T) / u - 1
assert np.isclose(shift_double / shift, 4, rtol=0.02)  # quartic remainder
M_eq = np.tanh(b_K / T) * (1 - u / (u + 2 * d))
late = expm(field_generator(b_K, T) * 40 / u) @ [1, 0, 0]
assert np.isclose(late[0] - late[2], M_eq, rtol=1e-3)

H_mix = -D_K * Sz @ Sz - b_K * Sz + E_K * (Sx @ Sx - Sy @ Sy)
_, vec = np.linalg.eigh(H_mix)
M_states = np.sum(np.abs(vec)**2 * np.array([1, 0, -1])[:, None], axis=0)
M_average = np.sum(np.abs(vec[0])**2 * M_states)
mix_loss = E_K**2 / (E_K**2 + b_K**2)
assert np.isclose(1 - M_average, mix_loss, rtol=1e-6)


def direct_rate(temp):
    """Rough scale of strain-driven +1 <-> -1 relaxation.

    The coupling is taken as strong as D; the factor from averaging over
    phonon directions and polarizations is left out.
    """
    return gamma0 * (2 * b_K / D_K)**3 / np.tanh(b_K / temp)


def raman_rate(temp):
    """Relaxation by off-resonant two-phonon scattering, 2 x flip rate.

    A window around the resonance is omitted. The result depends on its
    arbitrary width, most strongly at low temperature, where much of the
    thermal weight can lie inside the window.
    """
    def f(x):
        y = bose(x * D_K / temp)
        return x**6 * y * (y + 1) * (2 * x * x / (x * x - 1))**2
    total = quad(f, 1e-6, 0.5, epsabs=0)[0] + quad(f, 1.5, 12, epsabs=0)[0]
    return 2 * gamma0**2 / (2 * np.pi * omega) * total


tau_goal = 1.0
T_goal = D_K / np.log(1 + gamma0 * tau_goal)
assert np.isclose(up_rate(T_goal) * tau_goal, 1)

# ---- printed numbers
print(f"barrier D/kB = {D_K:.1f} K = {D / q_e * 1e3:.4f} meV")
print(f"temperature = {T:.1f} K")
print(f"density = {rho_m / 1000:.1f} g/cm3")
print(f"transverse sound speed = {v / 1000:.1f} km/s")
print(f"phonon angular frequency D/hbar = {omega:.4e} 1/s")
print(f"phonon wavelength = {2 * np.pi * v / omega * 1e9:.2f} nm")
print(f"spontaneous rate gamma0 = {gamma0:.4e} 1/s")
print(f"Bose occupation n = {bose(D_K / T):.6f}")
print(f"excitation rate u = {u:.4e} 1/s")
print(f"decay rate d into each ground state = {d:.4e} 1/s")
print(f"magnetization lifetime 1/u = {1e3 / u:.4f} ms")
print(f"fast rate u+2d = {u + 2 * d:.4e} 1/s")
print(f"fast time 1/(u+2d) = {1e6 / (u + 2 * d):.4f} us")
print(f"equilibrium population of m=0 = {u / (u + 2 * d):.6f}")
print(f"mean first arrival at m=-1 = {1e3 * (2 / u + 1 / d):.4f} ms")
G = generator(u, u, d, d)
print("start in m=+1; populations from numerical propagation:")
for t in (1e-6, 1e-4, 1 / u, 1e-3):
    p = expm(G * t) @ [1, 0, 0]
    print(f" t = {t * 1e3:.4f} ms: p+ = {p[0]:.5f}, p0 = {p[1]:.5f},"
          f" p- = {p[2]:.5f}, M = {p[0] - p[2]:.5f}")
print("temperature table (Arrhenius = gamma0 exp(-D/kBT)):")
for temp in (1.0, 2.0, 4.0, 10.0):
    r = up_rate(temp)
    ratio = gamma0 * np.exp(-D_K / temp) / r
    print(f" T = {temp:.0f} K: u = {r:.4e} 1/s, 1/u = {1e3 / r:.4e} ms,"
          f" Arrhenius/u = {ratio:.5f}")
print(f"assumed residual E/kB = {E_K * 1e3:.1f} mK")
print(f"tunnel angular frequency 2E/hbar = {2 * E_K * kB / hbar:.3e} 1/s")
print(f"2E/hbar divided by u = {2 * E_K * kB / hbar / u:.3e}")
print(f"E/kB at which 2E/hbar = u: {hbar * u / 2 / kB * 1e9:.2f} nK")
print(f"bias field = {B * 1e3:.0f} mT, g factor = {g:.1f}")
print(f"Zeeman energy b/kB = {b_K * 1e3:.2f} mK")
print(f"time-averaged loss of M by mixing = {100 * mix_loss:.3f} %")
print(f"relative change of slow rate by field = {100 * shift:.4f} %")
print(f"equilibrium M in the field = {M_eq:.5f}")
print(f"rough direct strain rate at {T:.1f} K = {direct_rate(T):.3e} 1/s")
print(f"rough direct strain rate / u = {direct_rate(T) / u:.3e}")
print(f"cutoff-dependent two-phonon rate at {T:.1f} K = {raman_rate(T):.3e} 1/s")
print(f"cutoff-dependent two-phonon rate / u = {raman_rate(T) / u:.3e}")
print(f"temperature for 1/u = {tau_goal:.0f} s: {T_goal:.4f} K")
print(f"rough direct strain rate there = {direct_rate(T_goal):.3e} 1/s")
print(f"cutoff-dependent two-phonon rate there = {raman_rate(T_goal):.3e} 1/s")
print("PASS")
```

It prints:

```
barrier D/kB = 10.0 K = 0.8617 meV
temperature = 2.0 K
density = 1.5 g/cm3
transverse sound speed = 1.5 km/s
phonon angular frequency D/hbar = 1.3092e+12 1/s
phonon wavelength = 7.20 nm
spontaneous rate gamma0 = 9.4457e+05 1/s
Bose occupation n = 0.006784
excitation rate u = 6.4076e+03 1/s
decay rate d into each ground state = 9.5098e+05 1/s
magnetization lifetime 1/u = 0.1561 ms
fast rate u+2d = 1.9084e+06 1/s
fast time 1/(u+2d) = 0.5240 us
equilibrium population of m=0 = 0.003358
mean first arrival at m=-1 = 0.3132 ms
start in m=+1; populations from numerical propagation:
 t = 0.0010 ms: p+ = 0.99538, p0 = 0.00286, p- = 0.00176, M = 0.99361
 t = 0.1000 ms: p+ = 0.76177, p0 = 0.00336, p- = 0.23488, M = 0.52689
 t = 0.1561 ms: p+ = 0.68226, p0 = 0.00336, p- = 0.31438, M = 0.36788
 t = 1.0000 ms: p+ = 0.49915, p0 = 0.00336, p- = 0.49750, M = 0.00165
temperature table (Arrhenius = gamma0 exp(-D/kBT)):
 T = 1 K: u = 4.2885e+01 1/s, 1/u = 2.3318e+01 ms, Arrhenius/u = 0.99995
 T = 2 K: u = 6.4076e+03 1/s, 1/u = 1.5606e-01 ms, Arrhenius/u = 0.99326
 T = 4 K: u = 8.4468e+04 1/s, 1/u = 1.1839e-02 ms, Arrhenius/u = 0.91792
 T = 10 K: u = 5.4972e+05 1/s, 1/u = 1.8191e-03 ms, Arrhenius/u = 0.63212
assumed residual E/kB = 1.0 mK
tunnel angular frequency 2E/hbar = 2.618e+08 1/s
2E/hbar divided by u = 4.086e+04
E/kB at which 2E/hbar = u: 24.47 nK
bias field = 20 mT, g factor = 2.2
Zeeman energy b/kB = 29.56 mK
time-averaged loss of M by mixing = 0.114 %
relative change of slow rate by field = 0.0058 %
equilibrium M in the field = 0.01473
rough direct strain rate at 2.0 K = 1.320e+01 1/s
rough direct strain rate / u = 2.060e-03
cutoff-dependent two-phonon rate at 2.0 K = 6.331e-03 1/s
cutoff-dependent two-phonon rate / u = 9.880e-07
temperature for 1/u = 1 s: 0.7268 K
rough direct strain rate there = 4.800e+00 1/s
cutoff-dependent two-phonon rate there = 1.331e-07 1/s
PASS
```
